# Why a heavy internal fermion enhances the lepton's anomalous magnetic moment: verification in Python

```python
"""One-loop anomalous moment a=(g-2)/2 from a scalar S and heavy fermion F.

L = psibar (cR PR + cL PL) F S + h.c.; psi has mass m and charge 1,
F has mass M and charge QF, S has mass MS and charge 1-QF.
rho = Re(cR cL*), avg = (|cL|^2+|cR|^2)/2, x = Feynman weight of F,
D = x M^2 + (1-x) MS^2 - x(1-x) m^2.  Result under test:
 flip = rho m M/(8 pi^2) Int [QF x^2 - (1-QF) x(1-x)]/D
 cons = avg m^2/(8 pi^2) Int [QF x^2(1-x) - (1-QF) x(1-x)^2]/D
and a = 2m (d/dp^2 + QF d/dM^2) of the self-energy, prefactors fixed.
Units: hbar = c = 1. Direct loop integrals use no Feynman parameters.
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import physical_constants

PI2 = np.pi**2


def integral(f, lo=0.0, hi=1.0):
    return quad(f, lo, hi, epsabs=0, epsrel=1e-11, limit=300)[0]


def denom(x, p2, M2, MS):
    return x*M2 + (1-x)*MS**2 - x*(1-x)*p2


def moment_parts(m, M, MS, cL, cR, QF):
    rho = (cR*np.conj(cL)).real
    avg = (abs(cL)**2 + abs(cR)**2)/2

    def J(a, b):
        return integral(lambda x: x**a*(1-x)**b/denom(x, m*m, M*M, MS))
    flip = cons = 0.0
    if QF != 0:
        flip += QF*J(2, 0)
        cons += QF*J(2, 1)
    if QF != 1:
        flip -= (1-QF)*J(1, 1)
        cons -= (1-QF)*J(1, 2)
    return rho*m*M/(8*PI2)*flip, avg*m*m/(8*PI2)*cons


def self_energy_difference(m, M, MSa, MSb, cL, cR, p2, M2):
    """Sigma(MSa)-Sigma(MSb); p2 and M2 enter only the denominators."""
    rho = (cR*np.conj(cL)).real
    avg = (abs(cL)**2 + abs(cR)**2)/2
    return integral(lambda x: (rho*M + avg*m*(1-x))*np.log(
        denom(x, p2, M2, MSa)/denom(x, p2, M2, MSb)))/(16*PI2)


# ---------- direct loop integration with explicit Dirac matrices ----------
I2 = np.eye(2, dtype=complex)
Z2 = np.zeros((2, 2), dtype=complex)
PAULI = [np.array([[0, 1], [1, 0]], dtype=complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], dtype=complex)]
GAM = [np.block([[I2, Z2], [Z2, -I2]])]
GAM += [np.block([[Z2, s], [-s, Z2]]) for s in PAULI]
G5 = 1j*GAM[0] @ GAM[1] @ GAM[2] @ GAM[3]
ONE = np.eye(4)
PL, PR = (ONE-G5)/2, (ONE+G5)/2


def slash(k):
    return k[0]*GAM[0] - k[1]*GAM[1] - k[2]*GAM[2] - k[3]*GAM[3]


def spinor(pz, m, spin):
    E = np.sqrt(m*m + pz*pz)
    chi = np.array([1, 0] if spin == 0 else [0, 1], dtype=complex)
    low = pz*(PAULI[2] @ chi)/(E+m)
    return np.sqrt(E+m)*np.concatenate([chi, low])


def element(mat, qz, m, s_out, s_in):
    left = spinor(qz/2, m, s_out).conj() @ GAM[0]
    return left @ mat @ spinor(-qz/2, m, s_in)


def quadratic_coefficients(f):
    """Angular average of f as n0 + n1*k0 + n2*k0^2 + n3*|k|^2."""
    e = np.eye(4)
    n0 = f(0*e[0])
    up, down = f(e[0]), f(-e[0])
    ring = sum(f(s*e[i]) for i in (1, 2, 3) for s in (1, -1))/6
    return n0, (up-down)/2, (up+down)/2 - n0, ring - n0


NODES, WEIGHTS = np.polynomial.legendre.leggauss(140)
T, WT = (NODES+1)/2, WEIGHTS/2
K, TH = np.meshgrid(T/(1-T), np.pi*T, indexing="ij")
MEASURE = (np.outer(WT/(1-T)**2, np.pi*WT)
           * 4*np.pi*K**3*np.sin(TH)**2/(2*np.pi)**4)
K0, KAPPA2 = 1j*K*np.cos(TH), (K*np.sin(TH))**2


def euclidean(coef, m, M, MSa, MSb, nF, nS):
    n0, n1, n2, n3 = coef
    num = n0 + n1*K0 + n2*K0**2 + n3*KAPPA2
    dF = K0**2 - KAPPA2 - M*M
    dS = (m-K0)**2 - KAPPA2
    props = 1/(dS-MSa**2)**nS - 1/(dS-MSb**2)**nS
    return -(MEASURE*num*props/dF**nF).sum().real


def couplings(cL, cR):
    return cR*PR + cL*PL, np.conj(cR)*PL + np.conj(cL)*PR


def direct_moment(m, M, MSa, MSb, cL, cR, emitter):
    """F2(0) = magnetic minus charge form factor, MSa minus MSb."""
    G, Gb = couplings(cL, cR)
    q0 = 1e-4

    def vertex(k, qz, mu):
        q = np.array([0, 0, 0, qz])
        if emitter == "F":
            return (G @ (slash(k+q/2)+M*ONE) @ GAM[mu]
                    @ (slash(k-q/2)+M*ONE) @ Gb)
        P = np.array([2*np.sqrt(m*m+qz*qz/4), 0, 0, 0])
        return G @ (slash(k)+M*ONE) @ Gb*(P-2*k)[mu]

    def f2(k):
        top = (element(vertex(k, q0, 1), q0, m, 1, 0)
               - element(vertex(k, -q0, 1), -q0, m, 1, 0))
        bottom = (element(GAM[1], q0, m, 1, 0)
                  - element(GAM[1], -q0, m, 1, 0))
        charge = (element(vertex(k, 0.0, 0), 0.0, m, 0, 0)
                  / element(GAM[0], 0.0, m, 0, 0))
        return top/bottom - charge
    nF, nS = (2, 1) if emitter == "F" else (1, 2)
    return euclidean(quadratic_coefficients(f2), m, M, MSa, MSb, nF, nS)


def direct_mass(m, M, MSa, MSb, cL, cR):
    G, Gb = couplings(cL, cR)

    def f(k):
        return element(G @ (slash(k)+M*ONE) @ Gb, 0.0, m, 0, 0)/(2*m)
    return euclidean(quadratic_coefficients(f), m, M, MSa, MSb, 1, 1)


def close(a, b, rel):
    assert abs(a-b) <= rel*abs(b), (a, b)


# Test masses are in units of M; complex, unequal couplings.
mt, Mt, Sa, Sb = 0.3, 1.0, 0.8, 2.0
cLt, cRt = 0.7+0.4j, 1.1-0.2j
print("DIRECT LOOP TEST, masses in units of M_F")
print(f"m={mt}, M_S={Sa}, subtraction M_S={Sb}")
print(f"c_L={cLt}, c_R={cRt}")
for emitter, QF in (("F", 1.0), ("S", 0.0)):
    plus = direct_moment(mt, Mt, Sa, Sb, cLt, cRt, emitter)
    minus = direct_moment(mt, Mt, Sa, Sb, -cLt, cRt, emitter)
    A = moment_parts(mt, Mt, Sa, cLt, cRt, QF)
    B = moment_parts(mt, Mt, Sb, cLt, cRt, QF)
    flip, cons = A[0]-B[0], A[1]-B[1]
    close((plus-minus)/2, flip, 1e-5)
    close((plus+minus)/2, cons, 1e-5)
    h = 1e-4

    def W(dp, dM):
        return self_energy_difference(mt, Mt, Sa, Sb, cLt, cRt,
                                      mt**2+dp, Mt**2+dM)
    link = 2*mt*((W(h, 0)-W(-h, 0)) + QF*(W(0, h)-W(0, -h)))/(2*h)
    close(link, plus, 1e-5)
    print(f"photon on {emitter}: flip direct {(plus-minus)/2:.7e}")
    print(f"  flip formula {flip:.7e}")
    print(f"  cons direct {(plus+minus)/2:.7e}, formula {cons:.7e}")
    print(f"  total direct {plus:.7e}, from self-energy {link:.7e}")
mass_loop = direct_mass(mt, Mt, Sa, Sb, cLt, cRt)
mass_formula = self_energy_difference(mt, Mt, Sa, Sb, cLt, cRt, mt**2, Mt**2)
close(mass_loop, mass_formula, 1e-6)
print(f"mass shift/M_F: direct {mass_loop:.7e}, formula {mass_formula:.7e}")


# Light-lepton closed forms, r = M^2/MS^2
def fF(r):
    return (r*r - 4*r + 3 + 2*np.log(r))/(2*(r-1)**3)


def fS(r):
    return (r*r - 1 - 2*r*np.log(r))/(2*(r-1)**3)


for r in (0.05, 0.6, 1.5625, 40.0):
    M = np.sqrt(r)
    scale = 1e-4*M/(8*PI2)
    close(moment_parts(1e-4, M, 1.0, 1.0, 1.0, 1.0)[0]/scale, fF(r), 1e-6)
    close(moment_parts(1e-4, M, 1.0, 1.0, 1.0, 0.0)[0]/scale, -fS(r), 1e-6)

print("LIMITS, c_L=c_R=1")
for name, QF, expected in (("F", 1.0, 3.0), ("S", 0.0, 1.5)):
    fl, co = moment_parts(1e-3, 300.0, 1.0, 1.0, 1.0, QF)
    fl2 = moment_parts(1e-3, 600.0, 1.0, 1.0, 1.0, QF)[0]
    heavy_ratio = fl/co*1e-3/300.0
    close(heavy_ratio, expected, 2e-3)
    close(fl2/fl, 0.5, 2e-3)
    print(f"charged {name}, M_F/M_S=300: (flip/cons)/(M_F/m)={heavy_ratio:.4f}")
    print(f"  flip after doubling M_F / before = {fl2/fl:.4f}")
fl, co = moment_parts(1e-3, 1.0, 1.0, 1.0, 1.0, 1/3)
cancel_ratio = fl/co
assert abs(cancel_ratio) < 0.01 and abs(co) > 0
print(f"Q_F/Q=1/3, M_F=M_S, M_F/m=1000: flip/cons={cancel_ratio:.2e}")


def finite_mass(m, M, M1, M2, rho):
    return rho*M/(16*PI2)*integral(lambda x: np.log(
        denom(x, m*m, M*M, M2)/denom(x, m*m, M*M, M1)))


def kappa(m, M, M1, M2, QF):
    a = (moment_parts(m, M, M2, 1.0, 1.0, QF)[0]
         - moment_parts(m, M, M1, 1.0, 1.0, QF)[0])
    return a*M*M/(m*finite_mass(m, M, M1, M2, 1.0))


for QF, sign in ((1.0, -1), (0.0, 1)):
    close(kappa(1e-4, 1.0, 0.999, 1.001, QF), sign/3, 1e-4)
    for M1, M2 in ((0.1, 0.3), (0.5, 5.0), (2.0, 3.0), (4.0, 20.0)):
        assert sign*kappa(1e-4, 1.0, M1, M2, QF) > 0
print(f"kappa near equal masses: charged F "
      f"{kappa(1e-4, 1.0, 0.999, 1.001, 1.0):.5f}, charged S "
      f"{kappa(1e-4, 1.0, 0.999, 1.001, 0.0):.5f}")

# Worked example: masses in GeV, two maximally mixed scalars
m = physical_constants["muon mass energy equivalent in MeV"][0]/1000
M, M1, M2, g, theta = 1000.0, 800.0, 1200.0, 0.2, np.pi/4


def scalar_list(g):
    c, s = np.cos(theta), np.sin(theta)
    return ((M1, -g*s, g*c), (M2, g*c, g*s))


rho2 = g*g*np.sin(theta)*np.cos(theta)
dm = finite_mass(m, M, M1, M2, rho2)
a1, a2 = (M1/M)**2, (M2/M)**2
euclid = integral(lambda s: s*(a2-a1)/((s+1)*(s+a1)*(s+a2)), 0, np.inf)
close(dm, rho2*M*euclid/(16*PI2), 1e-6)
print("EXAMPLE")
print(f"m={m:.7f} GeV, M_F={M:.0f} GeV, M_F/m={M/m:.2f}")
print(f"M_1={M1:.0f} GeV, M_2={M2:.0f} GeV, g={g}, theta={theta:.5f} rad")
print(f"rho_2=-rho_1={rho2:.5f}, log integral={euclid:.6f}")
print(f"radiative mass={dm:.6f} GeV, fraction of m={dm/m:.5f}")
g_full = g*np.sqrt(m/dm)
dm_unit = finite_mass(m, M, M1, M2, np.sin(theta)*np.cos(theta))
print(f"g for wholly radiative mass={g_full:.5f}")
print(f"g=1: radiative mass={dm_unit:.5f} GeV, over m={dm_unit/m:.3f}")
print(f"  bare mass then needed={m-dm_unit:.5f} GeV")
for name, QF in (("F", 1.0), ("S", 0.0)):
    parts = [moment_parts(m, M, MS, cL, cR, QF)
             for MS, cL, cR in scalar_list(g)]
    flip, cons = sum(p[0] for p in parts), sum(p[1] for p in parts)
    kap = kappa(m, M, M1, M2, QF)
    full = sum(moment_parts(m, M, MS, cL, cR, QF)[0]
               for MS, cL, cR in scalar_list(g_full))
    unit = sum(moment_parts(m, M, MS, cL, cR, QF)[0]
               for MS, cL, cR in scalar_list(1.0))
    close(full, kap*m*m/M**2, 1e-6)
    print(f"charged {name}: flip S1 {parts[0][0]:.5e}, S2 {parts[1][0]:.5e}")
    print(f"  cons S1 {parts[0][1]:.5e}, S2 {parts[1][1]:.5e}")
    print(f"  flip/cons S1 {parts[0][0]/parts[0][1]:.1f}, "
          f"S2 {parts[1][0]/parts[1][1]:.1f}")
    print(f"  sums: flip {flip:.5e}, cons {cons:.5e}, ratio {flip/cons:.1f}")
    print(f"  kappa={kap:.6f}")
    print(f"  flip, wholly radiative mass: {full:.5e}")
    print(f"  flip, g=1: {unit:.5e}")
print(f"m^2/M_F^2={m*m/M**2:.5e}")
print("all good")
```

It prints:

```
DIRECT LOOP TEST, masses in units of M_F
m=0.3, M_S=0.8, subtraction M_S=2.0
c_L=(0.7+0.4j), c_R=(1.1-0.2j)
photon on F: flip direct 4.2699896e-04
  flip formula 4.2699896e-04
  cons direct 6.3815712e-05, formula 6.3815714e-05
  total direct 4.9081467e-04, from self-energy 4.9081468e-04
photon on S: flip direct -3.5901535e-04
  flip formula -3.5901535e-04
  cons direct -8.4473236e-05, formula -8.4473236e-05
  total direct -4.4348859e-04, from self-energy -4.4348859e-04
mass shift/M_F: direct -5.8899930e-03, formula -5.8899930e-03
LIMITS, c_L=c_R=1
charged F, M_F/M_S=300: (flip/cons)/(M_F/m)=3.0000
  flip after doubling M_F / before = 0.5000
charged S, M_F/M_S=300: (flip/cons)/(M_F/m)=1.5001
  flip after doubling M_F / before = 0.5001
Q_F/Q=1/3, M_F=M_S, M_F/m=1000: flip/cons=2.00e-04
kappa near equal masses: charged F -0.33333, charged S 0.33333
EXAMPLE
m=0.1056584 GeV, M_F=1000 GeV, M_F/m=9464.47
M_1=800 GeV, M_2=1200 GeV, g=0.2, theta=0.78540 rad
rho_2=-rho_1=0.02000, log integral=0.399978
radiative mass=0.050658 GeV, fraction of m=0.47945
g for wholly radiative mass=0.28884
g=1: radiative mass=1.26645 GeV, over m=11.986
  bare mass then needed=-1.16079 GeV
charged F: flip S1 -9.86609e-09, S2 8.08210e-09
  cons S1 2.77322e-13, S2 2.01495e-13
  flip/cons S1 -35576.3, S2 40110.7
  sums: flip -1.78399e-09, cons 4.78816e-13, ratio -3725.8
  kappa=-0.333305
  flip, wholly radiative mass: -3.72091e-09
  flip, g=1: -4.45997e-08
charged S: flip S1 5.49329e-09, S2 -3.68034e-09
  cons S1 -3.03090e-13, S2 -1.87364e-13
  flip/cons S1 -18124.3, S2 19642.7
  sums: flip 1.81295e-09, cons -4.90455e-13, ratio -3696.5
  kappa=0.338715
  flip, wholly radiative mass: 3.78131e-09
  flip, g=1: 4.53236e-08
m^2/M_F^2=1.11637e-08
all good
```
